# When Kramers-Kronig analysis of film reflectance gives the wrong phase: a numerical check

```python
# Result under test: for a film (index n1, thickness d) between air (n0 = 1) and a
# substrate n2 > n0, the Kramers-Kronig (KK) phase obtained from reflectance is wrong
# when n1^2 < n0*n2, because the reflection amplitude r then has zeros in the upper
# half of the complex frequency plane. KK returns the phase of another film, of index
# n0*n2/n1 and equal optical thickness, which has the same reflectance.
# Time factor exp(-i w t); E = photon energy in eV; x = 2 n1 E d/(hbar c), d in nm.
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares, brentq

HBARC = const.hbar * const.c / const.e * 1e9      # eV nm
N_AIR, N_FILM, N_SUB, D = 1.0, 1.5, 3.5, 260.0


def interfaces(n1, n2):
    return (N_AIR - n1) / (N_AIR + n1), (n1 - n2) / (n1 + n2)


def film_r(energy, n1, n2, d):
    front, back = interfaces(n1, n2)
    z = np.exp(2j * n1 * energy * d / HBARC)
    return (front + back * z) / (1 + front * back * z)


def boundary_r(energy, n1, n2, d):
    """Reflection amplitude from continuity of the tangential fields."""
    p = np.exp(1j * n1 * energy * d / HBARC)
    matrix = np.array([[1, -1, -1, 0], [-N_AIR, -n1, n1, 0],
                       [0, p, 1 / p, -1], [0, n1 * p, -n1 / p, -n2]], dtype=complex)
    return np.linalg.solve(matrix, np.array([-1, -N_AIR, 0, 0], dtype=complex))[0]


def kk_phase(log_mod, step, j, log_target, tail_level):
    """KK phase at j*step from ln|r| at midpoints; r(0) < 0 fixes the phase pi at zero.
    tail_level is the effective mean of ln|r| beyond the last midpoint."""
    mid = (np.arange(log_mod.size) + 0.5) * step
    w, top = j * step, log_mod.size * step
    total = step * np.sum((log_mod - log_target) / (mid**2 - w**2))
    tail = (tail_level - log_target) * np.log((top + w) / (top - w))
    return np.pi - 2 * w / np.pi * total - tail / np.pi


# ---- reflection formula and its first zero
front, back = interfaces(N_FILM, N_SUB)
scale = HBARC / (2 * N_FILM * D)                  # E = scale * x
zero = scale * (np.pi + 1j * np.log(back / front))
for e in (0.3, 0.9, 0.5 + 0.2j):
    assert abs(boundary_r(e, N_FILM, N_SUB, D) - film_r(e, N_FILM, N_SUB, D)) < 1e-12
assert abs(boundary_r(zero, N_FILM, N_SUB, D)) < 1e-12 and zero.imag > 0

# ---- KK quadrature over many fringes, for a whole fringe of target energies
PER, FRINGES = 400, 200
step_x = 2 * np.pi / PER
x_edge = np.arange(PER) * step_x
x_mid = (np.arange(PER) + 0.5) * step_x


def kk_amplitude(n1, n2, targets):
    """KK and true amplitudes at x = targets*step_x for constant real indices."""
    unit = HBARC / (2 * n1 * D)
    one = np.log(np.abs(film_r(unit * x_mid, n1, n2, D)))
    log_mod = np.tile(one, FRINGES)
    true = film_r(unit * step_x * np.asarray(targets), n1, n2, D)
    phase = np.array([kk_phase(log_mod, step_x, j, np.log(abs(t)), one.mean())
                      for j, t in zip(targets, true)])
    return phase, np.abs(true) * np.exp(1j * phase), true


phase_kk, r_kk, r_true = kk_amplitude(N_FILM, N_SUB, np.arange(PER))
phase_true = np.unwrap(np.angle(r_true))
phase_true += np.pi - phase_true[0]
error = phase_true - phase_kk
q = front / back
closed_error = x_edge - 2 * np.angle(1 + q * np.exp(1j * x_edge))
assert np.max(np.abs(error - closed_error)) < 1e-4

# explicit sum of the phase contributed by each pair of upper-half-plane zeros
a = (2 * np.arange(20000) + 1) * np.pi
b = np.log(back / front)
for j in (50, 200, 330):
    pair_sum = np.sum(2 * (np.arctan((x_edge[j] - a) / b)
                           + np.arctan((x_edge[j] + a) / b)))
    assert abs(pair_sum - error[j]) < 1e-4        # remainder of the sum is about 2e-5

# ---- criterion n1^2 < n0*n2, tested on both sides of the threshold
scan = []
for n1 in (1.2, 1.5, 1.8, 1.95, 2.5, 4.0):
    _, approx, true = kk_amplitude(n1, N_SUB, [50, 130, 200, 310])
    miss = np.max(np.abs(approx - true))
    scan.append((n1, miss))
    assert (miss > 1e-2) == (n1**2 < N_AIR * N_SUB)
    assert miss > 1e-2 or miss < 1e-5

# ---- film index and thickness deduced from the KK amplitude and the true amplitude
chosen = np.arange(50, 276, 25)
e_fit = scale * x_edge[chosen]


def fit_film(data):
    def residual(p):
        diff = film_r(e_fit, p[0], N_SUB, p[1]) - data
        return np.concatenate([diff.real, diff.imag])
    fits = [least_squares(residual, [n, N_FILM * D / n], x_scale=[1.0, 100.0],
                          xtol=1e-12, ftol=1e-12, gtol=1e-12)
            for n in (1.2, 1.6, 2.0, 2.4, 3.0)]
    return min(fits, key=lambda f: f.cost)


fit_kk, fit_true = fit_film(r_kk[chosen]), fit_film(r_true[chosen])
assert fit_kk.cost < 1e-8 and fit_true.cost < 1e-8
assert abs(fit_kk.x[0] - N_AIR * N_SUB / N_FILM) < 1e-3
assert abs(fit_kk.x[0] * fit_kk.x[1] - N_FILM * D) < 0.1
assert abs(fit_true.x[0] - N_FILM) < 1e-4 and abs(fit_true.x[1] - D) < 0.02
twin_n = N_AIR * N_SUB / N_FILM
twin_d = N_FILM * D / twin_n
e_wide = np.linspace(0.01, 20, 3001)
twin_gap = np.max(np.abs(np.abs(film_r(e_wide, N_FILM, N_SUB, D))**2
                         - np.abs(film_r(e_wide, twin_n, N_SUB, twin_d))**2))
assert twin_gap < 1e-12

# ---- echoes: Fourier coefficients of the true and the KK amplitudes
echo_true = (np.fft.fft(r_true) / PER).real
echo_kk = (np.fft.fft(r_kk) / PER).real
sum_true, sum_kk = np.cumsum(echo_true[:20]**2), np.cumsum(echo_kk[:20]**2)
assert np.all(sum_kk >= sum_true - 1e-5) and abs(sum_kk[-1] - sum_true[-1]) < 1e-5
assert abs(echo_true[1]) > abs(echo_true[0]) and abs(echo_kk[0]) > abs(echo_kk[1])

# ---- causal dispersive model: one damped oscillator for each medium
E0_FILM, G_FILM, E0_SUB, G_SUB = 13.0, 1.5, 4.8, 1.0      # eV


def causal_indices(e):
    eps1 = 1 + (N_FILM**2 - 1) * E0_FILM**2 / (E0_FILM**2 - e**2 - 1j * G_FILM * e)
    eps2 = 1 + (N_SUB**2 - 1) * E0_SUB**2 / (E0_SUB**2 - e**2 - 1j * G_SUB * e)
    return np.sqrt(eps1 + 0j), np.sqrt(eps2 + 0j)


def parts(e):
    """Numerator and denominator of the reflection amplitude."""
    n1, n2 = causal_indices(e)
    f, g = interfaces(n1, n2)
    z = np.exp(2j * n1 * e * D / HBARC)
    return f + g * z, 1 + f * g * z


WIDE, HIGH = 60.0, 8.0
bottom = np.linspace(0, WIDE, 120001) + 0j
side = 1j * np.linspace(0, HIGH, 16001)
path = np.concatenate([bottom, WIDE + side[1:], bottom[::-1][1:] + 1j * HIGH,
                       side[::-1][1:]])
turns = [np.sum(np.angle(v[1:] / v[:-1])) / (2 * np.pi) for v in parts(path)]
count = int(round(turns[0]))
assert abs(turns[0] - count) < 1e-6 and abs(turns[1]) < 1e-6

start_re, start_im = np.meshgrid(np.arange(0.1, WIDE, 0.1),
                                 [0.01, 0.05, 0.1, 0.2, 0.4, 0.7, 1.0, 1.5, 2.5, 4.0])
guess = (start_re + 1j * start_im).ravel()
with np.errstate(all="ignore"):
    for _ in range(60):
        slope = (parts(guess + 1e-5)[0] - parts(guess - 1e-5)[0]) / 2e-5
        guess = guess - parts(guess)[0] / slope
    good = ((np.abs(parts(guess)[0]) < 1e-10) & (guess.real > 0) & (guess.real < WIDE)
            & (guess.imag > 0) & (guess.imag < HIGH))
zeros = []
for g in guess[good]:
    if all(abs(g - k) > 1e-4 for k in zeros):
        zeros.append(g)
zeros = np.array(sorted(zeros, key=lambda v: v.real))
assert len(zeros) == count and count > 0

step_e, points = 0.01, 200000
mid_e = (np.arange(points) + 0.5) * step_e
num, den = parts(mid_e)
log_causal = np.log(np.abs(num / den))
top_e = points * step_e
n1_top, n2_top = causal_indices(top_e)
f_top, g_top = interfaces(n1_top, n2_top)
high_ratio = abs(g_top / f_top)
assert high_ratio < 1                             # no zeros accumulate at high energy
level = np.log(abs(f_top)) - 2                    # tail of ln|r| falling as -2 ln E
worst, causal_error = 0.0, None
for j in (80, 160, 250, 400, 600, 900):
    e = j * step_e
    num, den = parts(e)
    amp = num / den
    kk = kk_phase(log_causal, step_e, j, np.log(abs(amp)), level)
    observed = amp / abs(amp) * np.exp(-1j * kk)
    predicted = np.prod((e - zeros) / (e - zeros.conj())
                        * (e + zeros.conj()) / (e + zeros))
    worst = max(worst, abs(observed - predicted))
    if j == 80:
        causal_error = np.degrees(np.angle(observed)) % 360
assert worst < 2e-3                               # limited by step and cut-off
x80 = 0.80 / scale
ideal_error = np.degrees(x80 - 2 * np.angle(1 + q * np.exp(1j * x80)))


# ---- film extinction that brings the first zero to the real axis
def lossy_zero(k):
    n = N_FILM + 1j * k
    f, g = interfaces(n, N_SUB)
    w = -f / g
    angle = np.angle(w) % (2 * np.pi)
    return (angle - 1j * np.log(abs(w))) * HBARC / (2 * n * D)


k_crit = brentq(lambda k: lossy_zero(k).imag, 1e-6, 0.6)
e_crit = lossy_zero(k_crit).real
assert abs(boundary_r(e_crit, N_FILM + 1j * k_crit, N_SUB, D)) < 1e-9
assert lossy_zero(0.9 * k_crit).imag > 0 > lossy_zero(1.1 * k_crit).imag

# ---- temperature and wafer back face
DNDT, DT = 2e-4, 100.0                            # rough substrate coefficient, 1/K; K
f_hot, g_hot = interfaces(N_FILM, N_SUB + DNDT * DT)
heat_shift = 1e3 * (scale * np.log(g_hot / f_hot) - zero.imag)
r_min = abs(r_true[PER // 2])**2
r_rear = ((N_SUB - N_AIR) / (N_SUB + N_AIR))**2
rear_light = sum((1 - r_min)**2 * r_rear * (r_min * r_rear)**k for k in range(30))

# ---- numbers for the text
print(f"indices air, film, substrate: {N_AIR}, {N_FILM}, {N_SUB}; thickness {D:.0f} nm")
print(f"interface amplitudes r01, r12: {front:.4f}, {back:.4f}; ratio q {q:.4f}")
print(f"threshold film index sqrt(n0 n2): {np.sqrt(N_AIR * N_SUB):.4f}")
print(f"fringe period: {2 * np.pi * scale:.4f} eV")
print(f"first zero: {zero.real:.4f} + {zero.imag:.4f} i eV")
print("E (eV), R, true phase, KK phase, error (deg):")
for j in (0, 50, 100, 150, 200, 250, 275):
    print(f"  {scale * x_edge[j]:.4f}  {abs(r_true[j])**2:.4f}  "
          f"{np.degrees(phase_true[j]):.2f}  {np.degrees(phase_kk[j]):.2f}  "
          f"{np.degrees(error[j]):.2f}")
print(f"largest gap, KK error against closed form: "
      f"{np.max(np.abs(error - closed_error)):.1e} rad")
print("film index, largest KK amplitude error (substrate 3.5):")
for n1, miss in scan:
    print(f"  {n1:.2f}  {miss:.1e}")
print(f"film fitted to KK amplitude: n {fit_kk.x[0]:.4f}, d {fit_kk.x[1]:.2f} nm")
print(f"film fitted to true amplitude: n {fit_true.x[0]:.4f}, d {fit_true.x[1]:.2f} nm")
print(f"largest reflectance difference of the two films, to 20 eV: {twin_gap:.1e}")
print("first three echoes, true film: " + ", ".join(f"{v:.4f}" for v in echo_true[:3]))
print("first three echoes, KK film: " + ", ".join(f"{v:.4f}" for v in echo_kk[:3]))
print(f"echo energy after one echo, true and KK: {sum_true[0]:.4f}, {sum_kk[0]:.4f}")
print(f"total echo energy, true and KK: {sum_true[-1]:.5f}, {sum_kk[-1]:.5f}")
print(f"oscillator energy, damping, film: {E0_FILM}, {G_FILM} eV")
print(f"oscillator energy, damping, substrate: {E0_SUB}, {G_SUB} eV")
n1_80, n2_80 = causal_indices(0.80)
print(f"causal film at 0.80 eV: n {n1_80.real:.4f}, k {n1_80.imag:.1e}")
print(f"causal substrate at 0.80 eV: n {n2_80.real:.4f}, k {n2_80.imag:.1e}")
print(f"causal model, zeros with Re E > 0, Im E > 0: {count}")
print(f"causal model, first zero: {zeros[0].real:.4f} + {zeros[0].imag:.4f} i eV")
print(f"causal model, last zero: {zeros[-1].real:.4f} + {zeros[-1].imag:.4f} i eV")
print(f"causal model, |r12/r01| at {top_e:.0f} eV: {high_ratio:.3f}")
print(f"KK error at 0.80 eV, ideal and causal: {ideal_error:.2f}, {causal_error:.2f} deg")
print(f"largest gap, causal KK error against zeros (phase factor): {worst:.1e}")
print(f"film extinction putting first zero on real axis: {k_crit:.4f} at {e_crit:.4f} eV")
print(f"rough substrate dn/dT {DNDT:.0e} 1/K, heating {DT:.0f} K")
print(f"resulting shift of Im E of first zero: {heat_shift:.2f} meV")
print(f"reflectance at minimum, front only: {r_min:.4f}")
print(f"reflectance of bare back face: {r_rear:.4f}")
print(f"reflectance added at minimum by polished back face: {rear_light:.4f}")
print("all tests passed")
```

Output:

```
indices air, film, substrate: 1.0, 1.5, 3.5; thickness 260 nm
interface amplitudes r01, r12: -0.2000, -0.4000; ratio q 0.5000
threshold film index sqrt(n0 n2): 1.8708
fringe period: 1.5895 eV
first zero: 0.7948 + 0.1754 i eV
E (eV), R, true phase, KK phase, error (deg):
  0.0000  0.3086  180.00  180.00  0.00
  0.1987  0.2797  207.30  191.57  15.72
  0.3974  0.1987  238.86  201.99  36.87
  0.5961  0.0972  282.89  205.24  77.65
  0.7948  0.0473  360.00  180.00  180.00
  0.9935  0.0972  437.11  154.76  282.35
  1.0928  0.1468  461.60  154.62  306.97
largest gap, KK error against closed form: 1.6e-09 rad
film index, largest KK amplitude error (substrate 3.5):
  1.20  8.3e-01
  1.50  4.3e-01
  1.80  7.7e-02
  1.95  1.0e-09
  2.50  4.5e-10
  4.00  1.4e-10
film fitted to KK amplitude: n 2.3333, d 167.14 nm
film fitted to true amplitude: n 1.5000, d 260.00 nm
largest reflectance difference of the two films, to 20 eV: 3.4e-15
first three echoes, true film: -0.2000, -0.3840, 0.0307
first three echoes, KK film: -0.4000, -0.1680, 0.0134
echo energy after one echo, true and KK: 0.0400, 0.1600
total echo energy, true and KK: 0.18841, 0.18841
oscillator energy, damping, film: 13.0, 1.5 eV
oscillator energy, damping, substrate: 4.8, 1.0 eV
causal film at 0.80 eV: n 1.5016, k 3.0e-03
causal substrate at 0.80 eV: n 3.5440, k 5.8e-02
causal model, zeros with Re E > 0, Im E > 0: 6
causal model, first zero: 0.7912 + 0.1750 i eV
causal model, last zero: 7.5095 + 0.0200 i eV
causal model, |r12/r01| at 2000 eV: 0.227
KK error at 0.80 eV, ideal and causal: 183.55, 184.11 deg
largest gap, causal KK error against zeros (phase factor): 1.8e-08
film extinction putting first zero on real axis: 0.2442 at 0.9281 eV
rough substrate dn/dT 2e-04 1/K, heating 100 K
resulting shift of Im E of first zero: 1.51 meV
reflectance at minimum, front only: 0.0473
reflectance of bare back face: 0.3086
reflectance added at minimum by polished back face: 0.2843
all tests passed
```
